# Appendix A. Potential step of charge transferred across a permittivity jump

## A.1 Premises and conventions

Two oxides meet at the plane $x=0$. Oxide 1 lies at $x<0$ and has relative permittivity $\kappa_1$; oxide 2 lies at $x>0$ and has relative permittivity $\kappa_2$. SI units are used, $\varepsilon_0$ is the vacuum permittivity and $e>0$ is the elementary charge. Charge is moved from one oxide into the other and then stays at rest. The symbols $\rho$, $\phi$, $\mathbf E=-\nabla\phi$ and $\mathbf D$ denote the changes that this transfer produces in the free charge density, the electrostatic potential, the electric field and the displacement field.

The derivation rests on five premises.

1. **Planar media.** The permittivity $\kappa(x)$ does not depend on the lateral coordinates $y$ and $z$. It equals $\kappa_1$ for $x<0$ and $\kappa_2$ for $x>0$.
2. **Linear, local response.** The fields obey $\mathbf D=\varepsilon_0\kappa(x)\mathbf E$, with a positive $\kappa$ that is independent of the field and is not altered by the transfer. Fixed charges, polarisations and band offsets that existed before the transfer stay as they were.
3. **Neutral transfer.** A charge $-s$ per unit area lies in the plane $x=-d_1$ and a charge $+s$ per unit area in the plane $x=d_2$, with $d_1,d_2>0$. These are free charges, that is, sources of $\mathbf D$. The polarisation they induce is contained in $\kappa$ and is not counted again in $\rho$.
4. **No mobile charge.** The oxides contain no carriers that move in response to the transfer.
5. **Reference condition.** The lateral average of $D_x$ vanishes for $x<-d_1$.

Section A.6 extends premises 1 and 3 to graded permittivities and spread charges, and Section A.8 replaces premise 5 by conditions on two electrodes.

With these conventions, $s>0$ means that negative charge has gone from oxide 2 into oxide 1. The potential step $\Delta\phi$ is the laterally averaged potential beyond the sheet in oxide 2 minus that beyond the sheet in oxide 1. It is positive when side 2 is at the higher potential.

## A.2 Reduction to one dimension

Let the negative charge consist of $N$ ions per unit area, each of charge $-Ze$, and the positive charge of an equal number of vacated sites, each of charge $+Ze$. Then

$$
s=ZeN. \tag{A1}
$$

Let the arrangement of the ions and the potential be periodic in $y$ and $z$, with a rectangular cell of area $A_c$ that may have any size and contain any number of ions. The lateral average of a quantity $f$ is

$$
\bar f(x)=\frac{1}{A_c}\int_{\text{cell}} f(x,y,z)\,dy\,dz .
$$

Gauss's law reads $\partial_xD_x+\partial_yD_y+\partial_zD_z=\rho$. The integral of $\partial_yD_y$ across the cell is the difference between the values of $D_y$ on opposite edges, which is zero by periodicity. The same holds for $\partial_zD_z$. In the relation $D_x=-\varepsilon_0\kappa\,\partial_x\phi$, the factor $\kappa$ is constant over the cell by premise 1 and can be taken out of the average. The averages therefore satisfy

$$
\frac{d\bar D_x}{dx}=\bar\rho ,\qquad \bar D_x=-\varepsilon_0\,\kappa(x)\,\frac{d\bar\phi}{dx}. \tag{A2}
$$

The lateral positions of the ions do not appear in (A2). The averaged potential of the discrete ions is thus the potential of two uniform sheets,

$$
\bar\rho(x)=-s\,\delta(x+d_1)+s\,\delta(x-d_2), \tag{A3}
$$

where $\delta(x)$ is the Dirac delta function. From here on the bars are dropped, and $D$ and $E$ stand for the averaged $x$ components.

## A.3 The potential step

The first of equations (A2) is integrated from the left, starting from $D=0$ by premise 5. The displacement jumps by $-s$ at the negative sheet and by $+s$ at the positive sheet. It is continuous at $x=0$, because the interface carries no transferred free charge. Hence

$$
D(x)=\begin{cases}0, & x<-d_1,\\ -s, & -d_1<x<d_2,\\ 0, & x>d_2.\end{cases} \tag{A4}
$$

The field vanishes on both sides of the pair, so the potential is constant there and the step does not depend on where the two outer potentials are read. Between the sheets the same displacement passes through both oxides, and $E=D/(\varepsilon_0\kappa)$ takes the two values

$$
E_1=-\frac{s}{\varepsilon_0\kappa_1}\quad(-d_1<x<0),\qquad E_2=-\frac{s}{\varepsilon_0\kappa_2}\quad(0<x<d_2). \tag{A5}
$$

For $s>0$ both are negative: the field points from the positive sheet to the negative one.

The field is finite everywhere, so the potential is continuous. Choosing $\phi=0$ for $x<-d_1$ and integrating $d\phi/dx=-E$ region by region gives

$$
\phi(x)=\frac{s}{\varepsilon_0}\times\begin{cases}0, & x\le -d_1,\\ (x+d_1)/\kappa_1, & -d_1\le x\le 0,\\ d_1/\kappa_1+x/\kappa_2, & 0\le x\le d_2,\\ d_1/\kappa_1+d_2/\kappa_2, & x\ge d_2.\end{cases} \tag{A6}
$$

The difference between the last and the first line is the step:

$$
\boxed{\;\Delta\phi=\frac{s}{\varepsilon_0}\left(\frac{d_1}{\kappa_1}+\frac{d_2}{\kappa_2}\right)\;} \tag{A7}
$$

It is convenient to abbreviate the bracket as the reduced separation

$$
\Lambda=\frac{d_1}{\kappa_1}+\frac{d_2}{\kappa_2},\qquad \Delta\phi=\frac{s\Lambda}{\varepsilon_0}. \tag{A8}
$$

Since $\Lambda>0$, the sign of the step is the sign of $s$, whichever oxide has the larger permittivity. The side that receives the negative charge is at the lower potential. The energy of an electron changes by $-e\phi$, so for $s>0$ the band edges of oxide 2 beyond the positive sheet are lowered by $e\Delta\phi$ relative to those of oxide 1 beyond the negative sheet.

## A.4 The bound charge at the interface

The polarisation is $P=D-\varepsilon_0E=(1-1/\kappa)D$. By (A4) it is zero outside the pair, $-s(1-1/\kappa_1)$ for $-d_1<x<0$, and $-s(1-1/\kappa_2)$ for $0<x<d_2$. The bound charge density is $-dP/dx$, so each jump of $P$ carries a bound sheet charge equal to the value of $P$ on the left minus its value on the right.

There are three jumps. The bound charge is $s(1-1/\kappa_1)$ at $x=-d_1$, $s(1/\kappa_1-1/\kappa_2)$ at $x=0$, and $-s(1-1/\kappa_2)$ at $x=d_2$. Adding the free charges gives the total sheet charges in these three planes:

$$
\sigma_-=-\frac{s}{\kappa_1},\qquad \sigma_0=s\left(\frac1{\kappa_1}-\frac1{\kappa_2}\right),\qquad \sigma_+=\frac{s}{\kappa_2}. \tag{A9}
$$

Each free sheet is reduced by the permittivity of its own oxide. For $\kappa_1\ne\kappa_2$ the two screened sheets do not cancel, and the bound charge $\sigma_0$ at the interface makes up the difference, so that $\sigma_-+\sigma_0+\sigma_+=0$.

Because the sum vanishes, the dipole moment per unit area of the total charge is independent of the origin. Taking the origin at the interface,

$$
p=-d_1\sigma_-+d_2\sigma_+=s\Lambda . \tag{A10}
$$

Equation (A7) can therefore be written $\Delta\phi=p/\varepsilon_0$. The moment that sets the step is that of the free and bound charge together, whereas the moment of the free charge by itself is $s(d_1+d_2)$.

## A.5 Which side dominates

In this section $\kappa_1<\kappa_2$ and $s>0$. By (A6) the step is the sum of a drop $\Delta\phi_1=sd_1/(\varepsilon_0\kappa_1)$ in oxide 1 and a drop $\Delta\phi_2=sd_2/(\varepsilon_0\kappa_2)$ in oxide 2. Their ratio, and the fraction $f_1$ of the step that falls in oxide 1, are

$$
\frac{\Delta\phi_1}{\Delta\phi_2}=\frac{\kappa_2}{\kappa_1}\,\frac{d_1}{d_2},\qquad f_1=\frac{\Delta\phi_1}{\Delta\phi}=\frac{\kappa_2d_1}{\kappa_2d_1+\kappa_1d_2}. \tag{A11}
$$

The low-permittivity side carries the larger part of the step when

$$
\frac{d_2}{d_1}<\frac{\kappa_2}{\kappa_1}, \tag{A12}
$$

and the smaller part when the inequality is reversed. Equal distances satisfy (A12) and give $f_1=\kappa_2/(\kappa_1+\kappa_2)$. If $\kappa_2$ is increased at fixed $s$, $d_1$ and $d_2$, the step decreases towards the limit $\Delta\phi_1$, in which oxide 2 no longer appears.

With the separation $L=d_1+d_2$, the step can be written as that of a pair in a uniform medium:

$$
\Delta\phi=\frac{sL}{\varepsilon_0\kappa_{\text{eff}}},\qquad \frac1{\kappa_{\text{eff}}}=\frac{d_1}{L}\,\frac1{\kappa_1}+\frac{d_2}{L}\,\frac1{\kappa_2}. \tag{A13}
$$

The effective permittivity is the harmonic mean of $\kappa_1$ and $\kappa_2$, weighted by the two distances. Eliminating $d_2=L-d_1$ gives

$$
\Delta\phi=\frac{s}{\varepsilon_0}\left[\frac{L}{\kappa_2}+d_1\left(\frac1{\kappa_1}-\frac1{\kappa_2}\right)\right]. \tag{A14}
$$

As a pair of fixed separation is slid across the interface from $d_1\to0$ to $d_1\to L$, the step grows linearly by the overall factor $\kappa_2/\kappa_1$. The free-charge moment $sL$ is the same throughout, so it does not suffice to fix the step: the position of the pair relative to the interface is needed as well.

## A.6 Spread charges and a graded interface

Let $\rho(x)$ now be any neutral distribution confined to an interval $x_a<x<x_b$, with $D(x_a)=0$, and let $\kappa(x)$ be any positive profile. Equations (A2) still hold, since their derivation used the lateral uniformity of $\kappa$ and not its dependence on $x$. Define the reduced coordinate

$$
\xi(x)=\int_0^x\frac{dx'}{\kappa(x')} .
$$

The second of equations (A2) becomes $d\phi/dx=-(D/\varepsilon_0)\,d\xi/dx$. Integrating by parts and using $dD/dx=\rho$,

$$
\Delta\phi=-\frac{1}{\varepsilon_0}\Big[D\,\xi\Big]_{x_a}^{x_b}+\frac1{\varepsilon_0}\int_{x_a}^{x_b}\rho\,\xi\,dx=\frac1{\varepsilon_0}\int_{x_a}^{x_b}\rho(x)\,\xi(x)\,dx. \tag{A15}
$$

The boundary term vanishes because $D(x_a)=0$ and, by neutrality, $D(x_b)=0$.

**Spread charges.** At a sharp interface $\xi=x/\kappa_1$ for $x<0$ and $\xi=x/\kappa_2$ for $x>0$. Let $\rho=-s\,g_1(x)$ in oxide 1 and $\rho=s\,g_2(x)$ in oxide 2, where each profile $g_i$ integrates to one over its own side. Then (A15) reduces to (A7) with

$$
d_1=\int_{x_a}^0|x|\,g_1(x)\,dx,\qquad d_2=\int_0^{x_b}x\,g_2(x)\,dx. \tag{A16}
$$

The result thus holds for profiles of any shape, provided that each stays on its own side and that $d_1$ and $d_2$ are the distances of their centroids from the interface.

**Graded interface.** Let $\kappa$ pass monotonically from $\kappa_1$ to $\kappa_2\neq\kappa_1$ within $|x|<w/2$, and let both sheets lie outside this zone. Define a dividing plane $x_0$ by

$$
\int_{-w/2}^{w/2}\frac{dx}{\kappa(x)}=\frac{w/2+x_0}{\kappa_1}+\frac{w/2-x_0}{\kappa_2}. \tag{A17}
$$

The integral lies between $w/\kappa_1$ and $w/\kappa_2$. The right side runs linearly between these two values as $x_0$ crosses the zone, so there is one solution and it lies in the zone. For two sheets, (A15) gives $\Delta\phi=(s/\varepsilon_0)[\xi(d_2)-\xi(-d_1)]$, and inserting (A17) yields

$$
\Delta\phi=\frac{s}{\varepsilon_0}\left(\frac{d_1+x_0}{\kappa_1}+\frac{d_2-x_0}{\kappa_2}\right). \tag{A18}
$$

This is (A7) with the distances measured from the dividing plane. If $1/\kappa$ varies linearly across the zone, the integral equals $(w/2)(1/\kappa_1+1/\kappa_2)$ and $x_0=0$.

## A.7 The same step from point charges

The step can also be built from individual ion pairs, without assuming periodicity or premise 5. Let both oxides be half-spaces, and let the potential of each point charge vanish at infinity. A charge $q$ in oxide $m$, facing oxide $n$, has by the method of images the potentials

$$
\phi_m=\frac{q}{4\pi\varepsilon_0\kappa_m}\left(\frac1R+\frac{\kappa_m-\kappa_n}{\kappa_m+\kappa_n}\,\frac1{R'}\right),\qquad \phi_n=\frac{q}{4\pi\varepsilon_0}\,\frac{2}{\kappa_m+\kappa_n}\,\frac1R \tag{A19}
$$

in its own oxide and in the other one. Here $R$ is the distance from the charge and $R'$ the distance from its mirror point. On the interface $R=R'$, and the normal derivatives of $1/R$ and $1/R'$ are opposite, so both the potential and the normal displacement are continuous.

Place $-Ze$ at $x=-d_1$ and $+Ze$ at $x=d_2$ on a common normal. At a point with $x>d_2$ and lateral distance $r$ from that normal, the pair produces

$$
\phi_{\text{pair}}=\frac{Ze}{4\pi\varepsilon_0}\sum_{j=1}^3\frac{c_j}{\sqrt{r^2+h_j^2}}, \tag{A20}
$$

with the following coefficients and normal distances.

| $j$ | Source | $c_j$ | $h_j$ |
|---|---|---|---|
| 1 | positive charge | $1/\kappa_2$ | $x-d_2$ |
| 2 | its image | $(\kappa_2-\kappa_1)/[\kappa_2(\kappa_1+\kappa_2)]$ | $x+d_2$ |
| 3 | negative charge | $-2/(\kappa_1+\kappa_2)$ | $x+d_1$ |

The coefficients sum to zero. The terms in $x$ therefore cancel from the weighted sum, which is

$$
\sum_jc_jh_j=-\frac{2\kappa_1d_2}{\kappa_2(\kappa_1+\kappa_2)}-\frac{2d_1}{\kappa_1+\kappa_2}=-\frac{2\kappa_1\Lambda}{\kappa_1+\kappa_2}.
$$

For pairs placed with uniform mean density $N$, superposition gives the mean potential $N\int_0^\infty\phi_{\text{pair}}\,2\pi r\,dr$. Up to a cut-off radius $r_0$, each term contributes

$$
\int_0^{r_0}\frac{r\,dr}{\sqrt{r^2+h_j^2}}=\sqrt{r_0^2+h_j^2}-h_j .
$$

As $r_0\to\infty$ the square root differs from $r_0$ by an amount that tends to zero, and the terms in $r_0$ cancel because $\sum_jc_j=0$. The mean potential on side 2 is then $\phi_+=-(s/2\varepsilon_0)\sum_jc_jh_j$. The mean potential $\phi_-$ for $x<-d_1$ follows by exchanging the labels 1 and 2 and reversing the sign of the charges:

$$
\phi_+=\frac{\kappa_1}{\kappa_1+\kappa_2}\,\frac{s\Lambda}{\varepsilon_0},\qquad \phi_-=-\frac{\kappa_2}{\kappa_1+\kappa_2}\,\frac{s\Lambda}{\varepsilon_0}. \tag{A21}
$$

Neither depends on $x$, so this solution satisfies premise 5. Their difference is $s\Lambda/\varepsilon_0$, in agreement with (A7).

## A.8 The pair between two electrodes

Let oxide 1 end on a substrate at $x=-t_1$ and oxide 2 on an ideal metal gate at $x=t_2$, with $t_1>d_1$ and $t_2>d_2$. The capacitance per unit area of the two oxides in series is

$$
C_{\text{ox}}=\frac{\varepsilon_0}{t_1/\kappa_1+t_2/\kappa_2}. \tag{A22}
$$

Let $\Delta Q$ be the change in the charge per unit area of the substrate, whose deep interior is free of field. Gauss's law gives $D=\Delta Q$ at the bottom of oxide 1, in place of premise 5, so the constant $\Delta Q$ is added to every line of (A4). Integrating $-D/(\varepsilon_0\kappa)$ from substrate to gate gives the change in the voltage across the oxides:

$$
\Delta V_{\text{ox}}=\Delta\phi-\frac{\Delta Q}{C_{\text{ox}}}. \tag{A23}
$$

**Fixed substrate charge.** Let the substrate be a semiconductor in equilibrium whose band bending is a function of its mean charge per unit area. The gate voltage, measured from the substrate, is the sum of the oxide voltage, the band bending and a constant set by the work functions. Restoring the state that the substrate had before the transfer means $\Delta Q=0$ and an unchanged band bending. By (A23) the gate voltage must then be raised by $\Delta\phi$. This applies to every state of the substrate, and in particular to flat bands:

$$
\Delta V_{\text{FB}}=\Delta\phi=\frac{s}{\varepsilon_0}\left(\frac{d_1}{\kappa_1}+\frac{d_2}{\kappa_2}\right). \tag{A24}
$$

Define the effective work function of the gate by $W_{\text{eff}}=W_s+eV_{\text{FB}}$, where $W_s$ is the work function of the substrate. It changes by $e\Delta\phi$. Negative charge moved towards the substrate thus raises both the flat-band voltage and the effective work function, by amounts independent of $t_1$ and $t_2$.

This independence follows from neutrality. An uncompensated charge $s'$ per unit area added in the plane $x=d_2$ leaves, at $\Delta Q=0$, a displacement $s'$ between that plane and the gate. The shift becomes

$$
\Delta V_{\text{FB}}=\Delta\phi-\frac{s'(t_2-d_2)}{\varepsilon_0\kappa_2}, \tag{A25}
$$

which varies linearly with the thickness of oxide 2.

**Fixed oxide voltage.** Let both electrodes instead be ideal metals held at a fixed voltage, with $s'=0$. Setting $\Delta V_{\text{ox}}=0$ in (A23) gives

$$
\Delta Q=C_{\text{ox}}\Delta\phi=\eta s,\qquad \eta=\frac{d_1/\kappa_1+d_2/\kappa_2}{t_1/\kappa_1+t_2/\kappa_2}, \tag{A26}
$$

where $0<\eta<1$ because each sheet lies inside its oxide. The displacement is $\eta s$ outside the pair and $-(1-\eta)s$ between the sheets. The potential difference between the sheets is reduced to $(1-\eta)\Delta\phi$, and an opposite drop of the same size falls across the rest of the oxides.

## A.9 Numerical illustration: oxygen ions moved from HfO₂ into SiO₂

Consider a model gate stack in which oxide 1 stands for an SiO₂ interface layer on the substrate and oxide 2 for an HfO₂ layer under the gate, with thicknesses $t_1$ = 1 nm and $t_2$ = 2 nm. Oxygen ions are taken to have moved from the HfO₂ into the SiO₂, leaving positively charged vacancies behind, so that $s>0$. The following round values are assumed parameters, and the results are those of the model under premises 1 to 4:

- relative permittivities $\kappa_1$ = 4 and $\kappa_2$ = 20;
- charge number $Z$ = 2 for the ions and for the vacancies;
- areal density of transferred ions $N$ = 1.0 × 10¹³ cm⁻²;
- distances from the interface $d_1$ = 0.3 nm for the ions and $d_2$ = 0.4 nm for the vacancies.

Equation (A1) gives $s$ = 0.0320 C/m². Under premise 5, equations (A5) and (A6) give the contributions of the two sides.

| Quantity | SiO₂ side ($i=1$) | HfO₂ side ($i=2$) |
|---|---|---|
| Reduced distance $d_i/\kappa_i$ (nm) | 0.0750 | 0.0200 |
| Field $E_i$ (V/nm) | −0.905 | −0.181 |
| Drop $\Delta\phi_i$ (V) | 0.271 | 0.0724 |

The reduced separation is $\Lambda$ = 0.0950 nm, and the step (A7) is $\Delta\phi$ = 0.344 V, with the HfO₂ side at the higher potential. The SiO₂ side carries 78.9 % of the step, although the ions are closer to the interface than the vacancies. By (A12), the vacancies would have to lie 1.50 nm from the interface for the two sides to contribute equally. The effective permittivity (A13) is $\kappa_{\text{eff}}$ = 7.37.

In elementary charges per cm², the total sheet charges (A9) are −5.00 × 10¹² in the plane of the ions, 4.00 × 10¹² at the interface and 1.00 × 10¹² in the plane of the vacancies. The bound charge at the interface thus balances more of the screened ion charge than the screened vacancies do.

The stack has $C_{\text{ox}}$ = 0.0253 F/m² and $\eta$ = 0.271. Between two metals at fixed voltage, the potential difference between the sheets would be 0.250 V. On a semiconductor substrate, (A24) gives the full step: the transfer raises the effective work function of the model gate by 0.344 eV and shifts the flat-band voltage by +0.344 V.